## Appendix A. Bose–Einstein condensation in a three-dimensional harmonic trap

### A.1 Premises and conventions

Identical bosons of mass $m$ move in the potential

$$V(x_1,x_2,x_3)=\tfrac12 m\left(\omega_1^2x_1^2+\omega_2^2x_2^2+\omega_3^2x_3^2\right),$$

where the three angular frequencies are positive. With $k$ the Boltzmann constant, $T$ the temperature and $\beta=1/kT$, define the geometric mean frequency, the frequency ratios and the reduced level spacing:

$$\omega=(\omega_1\omega_2\omega_3)^{1/3},\qquad r_i=\frac{\omega_i}{\omega},\qquad \eta=\frac{\hbar\omega}{kT}.$$

It follows that $r_1r_2r_3=1$. The derivation rests on three premises.

1. The particles do not interact, and all are in the same internal state.
2. The gas is in equilibrium in the grand canonical ensemble. The chemical potential $\mu$ is adjusted so that the mean particle number has a prescribed value $N$.
3. The thermodynamic limit is $N\to\infty$ with the ratios $r_i$ and the product $N\eta^3$ held fixed. At a given temperature this means weakening the trap at constant $N\omega^3$, so that $\eta\to0$.

The one-particle Hamiltonian is a sum of three oscillators. Measured from the nondegenerate ground state, its eigenvalues are

$$\varepsilon_{\mathbf n}=\hbar\omega\,(r_1n_1+r_2n_2+r_3n_3),\qquad n_i=0,1,2,\dots \tag{A1}$$

The chemical potential and the internal energy $U$ refer to the same origin. Restoring the zero-point energy would add $\tfrac12N\hbar(\omega_1+\omega_2+\omega_3)$ to $U$, a constant that leaves the heat capacity unchanged.

The results are expressed through the Bose functions

$$g_p(z)=\sum_{j=1}^\infty\frac{z^j}{j^p},\qquad z\,\frac{dg_p}{dz}=g_{p-1}(z), \tag{A2}$$

where the second relation follows by termwise differentiation for $0<z<1$. For $p>1$ the series converges uniformly on $0\le z\le1$. Hence $g_p$ is continuous there and rises strictly from $0$ to $g_p(1)=\zeta(p)$, the Riemann zeta function. The values needed are $\zeta(2)$ = 1.6449, $\zeta(3)$ = 1.2021 and $\zeta(4)$ = 1.0823.

### A.2 Grand partition function

A many-boson state is specified by the number $l=0,1,2,\dots$ of particles in each one-particle state. By premise 1 the energy is additive, so the grand partition function factorises into geometric series in the fugacity $z=e^{\beta\mu}$:

$$\Xi=\prod_{\mathbf n}\sum_{l=0}^\infty\left(ze^{-\beta\varepsilon_{\mathbf n}}\right)^l=\prod_{\mathbf n}\frac{1}{1-ze^{-\beta\varepsilon_{\mathbf n}}}. \tag{A3}$$

Convergence of the ground-state factor requires $0<z<1$. Applying $z\,\partial/\partial z$ to the logarithm of one factor gives the mean occupation of that state,

$$f_{\mathbf n}=\frac{1}{z^{-1}e^{\beta\varepsilon_{\mathbf n}}-1}=\sum_{j=1}^\infty z^je^{-j\beta\varepsilon_{\mathbf n}}. \tag{A4}$$

Separating the ground state from the excited states, we write

$$N=N_0+N_{\rm ex},\qquad N_0=\frac{z}{1-z},\qquad N_{\rm ex}=\sum_{\mathbf n\ne0}f_{\mathbf n},\qquad U=\sum_{\mathbf n\ne0}\varepsilon_{\mathbf n}f_{\mathbf n}, \tag{A5}$$

and likewise $\ln\Xi=-\ln(1-z)+\ln\Xi_{\rm ex}$. At fixed $T$ the sum $N_0+N_{\rm ex}$ increases continuously from zero to infinity as $z$ runs from $0$ to $1$. Each pair $(N,T)$ therefore determines one value of $z$.

### A.3 Density of states

Let $G(E)$ be the number of one-particle states with energy at most $E$. In a space of continuous coordinates $y_i\ge0$, the inequality $\sum_i\hbar\omega_iy_i\le E$ defines a tetrahedron with perpendicular edges $E/\hbar\omega_i$ and volume $E^3/6(\hbar\omega)^3$.

Attach to each counted state the unit cube $n_i\le y_i<n_i+1$. These cubes cover the tetrahedron, because rounding the coordinates down does not raise the energy. They also lie inside the larger tetrahedron in which $E$ is replaced by $E+\hbar\sum_i\omega_i$. Comparing volumes gives

$$\frac{E^3}{6(\hbar\omega)^3}\le G(E)\le\frac{\left(E+\hbar\sum_i\omega_i\right)^3}{6(\hbar\omega)^3}.$$

The ratio of the two bounds tends to $1$ as $E/\hbar\omega\to\infty$. The derivative of their common leading term defines the smooth density of states

$$\rho(E)=\frac{E^2}{2(\hbar\omega)^3}. \tag{A6}$$

Replace the sums over excited states by integrals with weight $\rho$. Insert the series (A4) and use $\int_0^\infty E^qe^{-j\beta E}\,dE=q!/(j\beta)^{q+1}$. All terms are positive, so summation and integration may be interchanged:

$$\int_0^\infty\frac{\rho(E)\,dE}{z^{-1}e^{\beta E}-1}=\frac{1}{2(\hbar\omega)^3}\sum_{j=1}^\infty\frac{2z^j}{(j\beta)^3}=\frac{g_3(z)}{\eta^3}, \tag{A7}$$

$$\int_0^\infty\frac{E\,\rho(E)\,dE}{z^{-1}e^{\beta E}-1}=\frac{1}{2(\hbar\omega)^3}\sum_{j=1}^\infty\frac{6z^j}{(j\beta)^4}=3kT\,\frac{g_4(z)}{\eta^3}. \tag{A8}$$

The expansion $-\ln(1-u)=\sum_ju^j/j$ gives in the same way

$$-\int_0^\infty\rho(E)\ln\left(1-ze^{-\beta E}\right)dE=\frac{g_4(z)}{\eta^3}. \tag{A9}$$

### A.4 Error of the continuum replacement

Since $z$ may approach $1$, the difference between sums and integrals has to be bounded uniformly in $z$. Introduce the one-particle sum over excited states, which by (A1) is a product of three geometric series minus the ground-state term:

$$Q(s)=\sum_{\mathbf n\ne0}e^{-s\varepsilon_{\mathbf n}/\hbar\omega}=\prod_{i=1}^3(1+\nu_i)-1,\qquad \nu_i=\frac{1}{e^{b_i}-1},\qquad b_i=r_is.$$

Inserting the series for the occupation and for the logarithm into the discrete sums yields

$$N_{\rm ex}=\sum_jz^jQ(j\eta),\qquad \ln\Xi_{\rm ex}=\sum_j\frac{z^j}{j}Q(j\eta),\qquad \beta U=-\eta\sum_jz^jQ'(j\eta). \tag{A10}$$

The substitution $Q(s)\to s^{-3}$ turns these expressions into (A7)–(A9). It remains to bound the remainder $R(s)=Q(s)-s^{-3}$ and its derivative.

For $b>0$ and a positive integer $q$ one has $e^b-1>b^q/q!$. Also $\nu_i+\tfrac12=\tfrac12\coth(b_i/2)>1/b_i$, because $\tanh u<u$ for $u>0$. Thus

$$0<\nu_i<\frac{q!}{b_i^{\,q}},\qquad 0<\frac1{b_i}-\nu_i<\frac12. \tag{A11}$$

Multiplying out the product in $Q$ and using $b_1b_2b_3=s^3$ gives

$$R=\sum_i\nu_i+\sum_{i<l}\nu_i\nu_l-\left(\frac{1}{b_1b_2b_3}-\nu_1\nu_2\nu_3\right).$$

By (A11) with $q=2$, the first sum is less than $2s^{-2}\sum_ir_i^{-2}$. With $q=1$, the second is less than $s^{-2}\sum_ir_i$, since for example $1/(r_1r_2)=r_3$. The bracket equals

$$\frac{b_1^{-1}-\nu_1}{b_2b_3}+\frac{\nu_1\,(b_2^{-1}-\nu_2)}{b_3}+\nu_1\nu_2\,(b_3^{-1}-\nu_3),$$

which lies between $0$ and $\tfrac12s^{-2}\sum_ir_i$. The two sums and the bracket enter $R$ with opposite signs, so

$$|R(s)|\le\frac{A}{s^2},\qquad A=\sum_i\left(r_i+\frac{2}{r_i^2}\right). \tag{A12}$$

Logarithmic differentiation of the product gives $-Q'=(1+Q)W$ with $W=\sum_ir_i\nu_i$. Therefore

$$-R'=W+RW-\frac{1}{s^3}\left(\frac3s-W\right).$$

Bound the first term by (A11) with $q=3$, the second by (A12) and $W<3/s$, and the third by $0<3/s-W<\tfrac12\sum_ir_i$. The result is

$$|R'(s)|\le\frac{B}{s^3},\qquad B=\sum_i\left(\frac{7r_i}{2}+\frac{12}{r_i^2}\right). \tag{A13}$$

Inserting these bounds into (A10), with $z^j\le1$, gives

$$\left|N_{\rm ex}-\frac{g_3(z)}{\eta^3}\right|\le\frac{A\zeta(2)}{\eta^2},\qquad \left|\ln\Xi_{\rm ex}-\frac{g_4(z)}{\eta^3}\right|\le\frac{A\zeta(3)}{\eta^2},\qquad \left|\beta U-\frac{3g_4(z)}{\eta^3}\right|\le\frac{B\zeta(3)}{\eta^2}. \tag{A14}$$

Under premise 3, $\eta^{-2}$ grows as $N^{2/3}$. The errors per particle are thus at most of order $N^{-1/3}$, whatever the value of $z$, and vanish in the limit.

### A.5 Critical temperature and condensate fraction

Because $g_3(z)\le\zeta(3)$, the excited states hold at most $\zeta(3)(kT/\hbar\omega)^3$ particles to leading order. Define $T_c$ as the temperature at which this capacity equals $N$:

$$\boxed{\,kT_c=\hbar\omega\left(\frac{N}{\zeta(3)}\right)^{1/3}.} \tag{A15}$$

Numerically, $kT_c$ = 0.940 $\hbar\omega N^{1/3}$. The reduced temperature $t=T/T_c$ obeys $N\eta^3=\zeta(3)/t^3$, so premise 3 keeps $t$ fixed. Dividing the number equation in (A5) by $N$ and using (A14) gives

$$1=\frac{N_0}{N}+t^3\,\frac{g_3(z)}{\zeta(3)}+\delta,\qquad |\delta|\le\frac{A\,\zeta(2)\,t^2}{\zeta(3)^{2/3}N^{1/3}}. \tag{A16}$$

**Above $T_c$.** Since $N_0>0$, (A16) implies $g_3(z)<\zeta(3)(1+|\delta|)/t^3$. For $t>1$ and large $N$, the right side lies below $\zeta(3)$ by a fixed margin. Then $z$ stays away from $1$, the occupation $N_0=z/(1-z)$ stays bounded, and $N_0/N\to0$. The limiting fugacity is the unique root of

$$g_3(z)=\frac{\zeta(3)}{t^3}\qquad(t>1). \tag{A17}$$

**At and below $T_c$.** Let $t\le1$, and suppose that $z\le z_1<1$ along some sequence of increasing $N$. Both $N_0/N$ and $\delta$ would tend to zero, while the middle term of (A16) would not exceed $g_3(z_1)/\zeta(3)<1$. The equation could not hold, so $z\to1$. By continuity $g_3(z)\to\zeta(3)$, and (A16) becomes

$$\boxed{\,\frac{N_0}{N}=1-\left(\frac{T}{T_c}\right)^3\qquad(T\le T_c).} \tag{A18}$$

Below $T_c$ a nonzero fraction of the particles occupies the ground state, which is the defining property of Bose–Einstein condensation. The chemical potential $\mu=-kT\ln(1+1/N_0)$ then approaches zero from below as $-kT/N_0$.

No excited state acquires a nonzero fraction. With $r_{\min}$ the smallest of the $r_i$, (A4) gives $f_{\mathbf n}<kT/\varepsilon_{\mathbf n}\le1/(\eta r_{\min})$ for $\mathbf n\ne0$. This bound grows as $N^{1/3}$, so $f_{\mathbf n}/N\to0$.

### A.6 Energy, entropy and heat capacity

Substituting $\eta^{-3}=Nt^3/\zeta(3)$ into (A8) gives the limiting energy at all temperatures:

$$U=3NkT_c\,t^4\,\frac{g_4(z)}{\zeta(3)}. \tag{A19}$$

In the condensed phase $z=1$, so

$$\boxed{\,U=3\,\frac{\zeta(4)}{\zeta(3)}\,NkT\left(\frac{T}{T_c}\right)^3\qquad(T\le T_c).} \tag{A20}$$

The prefactor $3\zeta(4)/\zeta(3)$ equals 2.701. Above $T_c$, (A17) reduces (A19) to $U=3NkT\,g_4(z)/g_3(z)$.

The grand canonical entropy is $S=k(\ln\Xi+\beta U-N\ln z)$. The ground-state part of $\ln\Xi$ is $\ln(1+N_0)\le\ln(1+N)$, which vanishes per particle in the limit. With (A9) and (A19),

$$\frac{S}{Nk}=4t^3\,\frac{g_4(z)}{\zeta(3)}-\ln z. \tag{A21}$$

The root of (A17) tends to $1$ as $t$ decreases to $1$. Hence $U$ and $S$ are continuous at $T_c$, and the transition has no latent heat.

Define the heat capacity $C$ as the temperature derivative of the limiting energy (A19) at fixed $N$ and fixed trap frequencies, hence at fixed $T_c$. Below $T_c$ the energy is proportional to $t^4$, and

$$\frac{C}{Nk}=12\,\frac{\zeta(4)}{\zeta(3)}\,t^3\qquad(t<1). \tag{A22}$$

Above $T_c$ the fugacity also depends on temperature. Differentiating (A17) with the help of (A2) gives

$$g_2(z)\,\frac{d\ln z}{dt}=-\frac{3\zeta(3)}{t^4},\qquad\text{so that}\qquad t\,\frac{d\ln z}{dt}=-\frac{3g_3(z)}{g_2(z)}. \tag{A23}$$

The product rule applied to (A19) gives

$$\frac{C}{Nk}=\frac{t^3}{\zeta(3)}\left[12\,g_4(z)+3\,g_3(z)\,t\,\frac{d\ln z}{dt}\right].$$

Inserting (A23) and $t^3/\zeta(3)=1/g_3(z)$, we obtain

$$\frac{C}{Nk}=12\,\frac{g_4(z)}{g_3(z)}-9\,\frac{g_3(z)}{g_2(z)}\qquad(t>1). \tag{A24}$$

All three Bose functions are finite at $z=1$, so the one-sided limits at the transition are

$$\boxed{\,\frac{C(T_c^-)}{Nk}=12\,\frac{\zeta(4)}{\zeta(3)},\qquad \frac{C(T_c^+)}{Nk}=12\,\frac{\zeta(4)}{\zeta(3)}-9\,\frac{\zeta(3)}{\zeta(2)}.} \tag{A25}$$

On heating through $T_c$, the heat capacity drops from 10.80 $Nk$ to 4.23 $Nk$, a step of 6.58 $Nk$. The step comes from the term (A23): the slope $d\ln z/dt$ is zero below the transition and $-3\zeta(3)/\zeta(2)$ just above it.

At high temperature $z\to0$, and (A2) gives $g_4/g_3=1-z/2^4+O(z^2)$ and $g_3/g_2=1-z/2^3+O(z^2)$. Since $z=\zeta(3)/t^3$ to leading order, (A24) becomes $C/Nk=3+3\zeta(3)/(8t^3)+O(t^{-6})$. The limit $3Nk$ is the equipartition value for the six quadratic terms of the one-particle Hamiltonian.

### A.7 Leading correction at finite particle number

For finite $N$, define the saturation temperature $T_*$ as the temperature at which the discrete sum $N_{\rm ex}$, evaluated at $z=1$, equals $N$. By (A10) this condition reads

$$N=\frac{\zeta(3)}{\eta^3}+\sum_{j=1}^\infty R(j\eta).$$

The expansion $1+\nu_i=b_i^{-1}\left[1+b_i/2+O(b_i^2)\right]$ shows that $s^2R(s)\to\tfrac{3}{2}\bar r$ as $s\to0$, where $\bar r=(r_1+r_2+r_3)/3$. By (A12), the terms $\eta^2R(j\eta)$ are bounded in magnitude by the summable sequence $A/j^2$. Dominated convergence then gives $\eta^2\sum_jR(j\eta)\to\tfrac{3}{2}\bar r\,\zeta(2)$.

Put $t_*=T_*/T_c$ and $\eta_c=[\zeta(3)/N]^{1/3}$, so that $\eta=\eta_c/t_*$. After division by $N$ the condition becomes

$$1=t_*^3+\frac{3\bar r\,\zeta(2)}{2\zeta(3)}\,\eta_c\,t_*^2+o(\eta_c).$$

Linearising about $t_*=1$ yields

$$\frac{T_*-T_c}{T_c}=-\frac{\bar r\,\zeta(2)}{2\,\zeta(3)^{2/3}}\,N^{-1/3}+o\left(N^{-1/3}\right). \tag{A26}$$

The coefficient $\zeta(2)/[2\zeta(3)^{2/3}]$ is 0.728. The saturation temperature thus approaches $T_c$ from below as $N$ grows.

### A.8 Numerical illustration

Take $N$ = 2 × 10⁵ erbium atoms of mass 168 amu in a trap with $\omega/2\pi$ = 200 Hz. The trap is assumed isotropic, $r_i=1$, and the atoms are assumed to be noninteracting bosons in one internal state. The following numbers are those of this ideal-gas model.

The level spacing is $\hbar\omega/k$ = 9.60 nK. Equation (A15) gives $kT_c/\hbar\omega$ = 55.0, that is,

$T_c$ = 528 nK.

The table lists the limiting formulas (A17)–(A25) evaluated for this gas.

| $T/T_c$ | $T$ (nK) | $z$ | $N_0/N$ | $U/NkT_c$ | $S/Nk$ | $C/Nk$ |
|---|---|---|---|---|---|---|
| 0.5 | 264 | 1 | 0.875 | 0.169 | 0.450 | 1.35 |
| 0.8 | 422 | 1 | 0.488 | 1.106 | 1.844 | 5.53 |
| $1^-$ | 528 | 1 | 0 | 2.701 | 3.602 | 10.80 |
| $1^+$ | 528 | 1 | 0 | 2.701 | 3.602 | 4.23 |
| 1.2 | 634 | 0.632 | 0 | 3.423 | 4.262 | 3.36 |
| 1.5 | 792 | 0.340 | 0 | 4.394 | 4.985 | 3.15 |

At given trap frequency the mass drops out of these quantities, but it sets the size of the cloud. By the virial theorem an oscillator eigenstate has $m\omega^2\langle x_1^2\rangle=\hbar\omega(n_1+\tfrac12)$. The condensate therefore has the root-mean-square width $\sqrt{\hbar/2m\omega}$ = 0.388 μm along each axis.

The excited atoms share $U$ equally among the three axes, so their mean value of $m\omega^2x_1^2$ is $\tfrac{1}{3}U/N_{\rm ex}+\hbar\omega/2$. For $T\le T_c$ this is $kT\,\zeta(4)/\zeta(3)$ to leading order in $\eta$, by (A7) and (A8). At $T/T_c$ = 0.5, a condensate of 1.75 × 10⁵ atoms is thus surrounded by 25000 excited atoms, whose root-mean-square width along each axis is 2.73 μm.

Equation (A26) puts the saturation temperature 1.24 % below $T_c$, at 521 nK. This can be checked against the discrete spectrum. The isotropic level $n\hbar\omega$ contains $\sum_{n_1=0}^n(n-n_1+1)=(n+1)(n+2)/2$ states, so

$$N_{\rm ex}\big|_{z=1}=\sum_{n=1}^\infty\frac{(n+1)(n+2)}{2\left(e^{n\eta}-1\right)}.$$

Numerical evaluation gives 1.0384 $N$ at $T_c$ and 1.0006 $N$ at the first-order value of $T_*$. The shift (A26) thus reduces the mismatch between the capacity of the excited states and the atom number by more than a factor of ten.